# A hydrogen atom and a distant proton: polarisation series and exchange splitting: test program

```python
# H atom + distant proton (H2+, clamped nuclei, atomic units inside, eV/angstrom printed).
# W_g, W_u: lowest gerade/ungerade energies incl. 1/R, measured from -1/2 hartree.
# Tested: both ~ sum c_n/R^n = -9/(4R^4) - 15/(2R^6) - 213/(4R^7) + ..., and
# dE = W_u - W_g = (4/e) R exp(-R) [1 + 1/(2R) + ...].  psi0 = exp(-r)/sqrt(pi),
# f_l = (r^l/l + r^(l+1)/(l+1)) P_l, psi_a = (psi_g+psi_u)/sqrt2 = chi*psi0, x = r/R,
# chi0 = exp(S), S = int_0^r (1/|r'-R| - 1/R) dr'; on axis chi = e^-x/(1-x) [1 + a(x)/R],
# a = (x + x/(1-x))/2.  Exact levels: spheroidal separation, p^2 = -E_el R^2/2, constant A.
import numpy as np, sympy as sp, mpmath as mp
from fractions import Fraction as Fr
from math import factorial, exp, sqrt, pi, e
from numpy.polynomial import legendre as LG, laguerre as LA
from scipy.linalg import eigh_tridiagonal as eigt
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad, dblquad
from scipy.special import eval_legendre as PL
from scipy.constants import physical_constants as pc
from pyscf import gto
EH = pc['Hartree energy in eV'][0]; A0 = pc['Bohr radius'][0]*1e10
mp.mp.dps = 90

# first-order functions checked against the full H0
r, mu = sp.symbols('r mu', positive=True)
for l in (1, 2, 3):
    psi = (r**l/l + r**(l+1)/(l+1))*sp.legendre(l, mu)*sp.exp(-r)
    lap = sp.diff(r**2*sp.diff(psi, r), r)/r**2 + sp.diff((1-mu**2)*sp.diff(psi, mu), mu)/r**2
    assert sp.expand((-lap/2 - psi/r + psi/2)*sp.exp(r) - r**l*sp.legendre(l, mu)) == 0
# matrix elements by Gauss quadrature
t, wt = LA.laggauss(20); m, wm = LG.leggauss(12)
rr, mm = np.meshgrid(t/2, m, indexing='ij'); ww = np.outer(wt*t**2/2, wm/2)
avg = lambda g: float((ww*g).sum())
V = lambda l: -rr**l*PL(l, mm)
f = lambda l: (rr**l/l + rr**(l+1)/(l+1))*PL(l, mm)
for n in range(1, 8):
    assert abs(avg(rr**n)/(factorial(n+2)/2**(n+1)) - 1) < 1e-11
al1, al2 = -2*avg(V(1)*f(1)), -2*avg(V(2)*f(2))
tA, tB = avg(f(1)*V(2)*f(1)), 2*avg(f(1)*V(1)*f(2))
assert abs(al1-4.5) < 1e-10 and abs(al2-15) < 1e-9 and abs(tA+24) < 1e-9 and abs(tB+29.25) < 1e-9
for i, j in ((1, 2), (2, 1), (1, 3), (2, 3), (1, 4)):
    assert abs(avg(V(i)*f(j))) < 1e-8
assert abs(avg(f(1)*V(1)*f(1))) < 1e-9
pen = lambda R: (1+1/R)*exp(-2*R)
q = dblquad(lambda y, x: 2*(x+y)*exp(-2*(x+y)), 1, 40, -1, 1, epsabs=1e-12)[0]
assert abs(0.5 - q - pen(2.0)) < 1e-9          # <V> at R = 2

# all-order recursion in monomials r^a z^b
def invert_L(g):
    F = {}
    for deg in range(max([a+b for a, b in g] + [0]), -1, -1):
        for b in range(deg+2):
            c0 = g.pop((deg-b, b), 0)
            if c0 == 0: continue
            a = deg-b+1; c0 = c0/(a+b); F[(a, b)] = c0
            if a: g[(a-2, b)] = g.get((a-2, b), 0) + c0*Fr(a*(a+1+2*b), 2)
            if b > 1: g[(a, b-2)] = g.get((a, b-2), 0) + c0*Fr(b*(b-1), 2)
    return F, g.get((-1, 0), Fr(0))
N = 32
Q = [{(0, 0): Fr(1)}, {(0, 1): Fr(1)}]
for l in range(1, N):
    h = {(a, b+1): v*Fr(2*l+1, l+1) for (a, b), v in Q[l].items()}
    for (a, b), v in Q[l-1].items(): h[(a+2, b)] = h.get((a+2, b), 0) - v*Fr(l, l+1)
    Q.append(h)
Fn, c = [{(0, 0): Fr(1)}, {}], [Fr(0), Fr(0)]
for n in range(2, N+1):
    g = {}
    for k in range(2, n+1):
        for (a, b), v in Fn[n-k].items():
            for (a2, b2), u in Q[k-1].items():
                g[(a+a2, b+b2)] = g.get((a+a2, b+b2), 0) + u*v
            if k < n and c[k]: g[(a, b)] = g.get((a, b), 0) + c[k]*v
    F, rest = invert_L(g); c.append(-rest); F[(1, 0)] = F.get((1, 0), 0) - rest; Fn.append(F)
assert c[2:8] == [0, 0, Fr(-9, 4), 0, Fr(-15, 2), Fr(-213, 4)]
ratio = {n: float(c[n+1]/c[n]) for n in (15, 23, 31)}
assert ratio[15] < ratio[23] < ratio[31] and 0.45 < ratio[31]/31 < 0.6
# Herring factor versus top and next degree of the recursion
chi0 = [sum(Fr((-1)**k, factorial(k)) for k in range(n+1)) for n in range(N+1)]
ac = [Fr(0), Fr(1)] + [Fr(1, 2)]*N
for n in range(2, N+1):
    assert max(a+b for a, b in Fn[n]) == n
    assert sum(v for (a, b), v in Fn[n].items() if a+b == n) == chi0[n]
    assert sum(v for (a, b), v in Fn[n].items() if a+b == n-1) == sum(ac[k]*chi0[n-1-k] for k in range(n))
def S(rho, z):                                   # lengths in units of R
    x = sqrt(rho*rho+z*z)
    return quad(lambda s: 1/sqrt(1-2*s*z/x+s*s) - 1, 0, x, epsabs=1e-14, epsrel=1e-13)[0]
xo = sqrt(0.29)
top = 1 + sum(float(v)*xo**a*0.5**b for n in range(2, N+1) for (a, b), v in Fn[n].items() if a+b == n)
assert abs(top - exp(S(0.2, 0.5))) < 1e-7
assert abs((S(0.01, 0.5)-S(0, 0.5))/1e-4) < 5e-3 and abs((S(0, 0.5001)-S(0, 0.4999))/2e-4 - 1) < 1e-6

# exact levels: Legendre basis in eta, Laguerre basis in xi
NL = 40
def eig_pair(p, R, par):
    l = par + 2.0*np.arange(int(p)+40); n = np.arange(NL, dtype=float); s = R/p
    Ae, ve = eigt(l*(l+1) - p*p*(2*l*l+2*l-1)/((2*l-1)*(2*l+3)),
                  (-p*p*(l+1)*(l+2)/((2*l+3)*np.sqrt((2*l+1)*(2*l+5))))[:-1], select='i', select_range=(0, 0))
    Ax, vx = eigt(2*n*n+2*n+1 + (2*p-s)*(2*n+1) - 2*R + p*p, (-(n+1)*(n+1-s))[:-1], select='i', select_range=(0, 0))
    return Ae[0], -Ax[0], ve[:, 0]*np.sqrt(l+0.5), vx[:, 0]
def p_double(R, par):
    def gap(p):
        z = eig_pair(p, R, par); return z[0]-z[1]
    return brentq(gap, R*sqrt(0.2), R*sqrt(0.6), xtol=1e-14)
D2 = [mp.mpf(2*l*l+2*l-1)/((2*l-1)*(2*l+3)) for l in range(300)]
B2 = [mp.mpf(((l+1)*(l+2))**2)/((2*l+3)**2*(2*l+1)*(2*l+5)) for l in range(300)]
def fractions(p, A, R, par, K, nl):
    p2 = p*p; p4 = p2*p2; s = R/p; u = 2*p-s; v = 2*R-p2-A; te = tx = None
    for l in range(par+2*K, -1, -2):
        te = l*(l+1) - p2*D2[l] - A - (p4*B2[l]/te if te else 0)
    for n in range(nl, -1, -1):
        tx = v - (2*n*n+2*n+1) - u*(2*n+1) - (((n+1)*(n+1-s))**2/tx if tx else 0)
    return te, tx
def W_exact(R, par, extra=0):
    p0 = p_double(float(R), par); K = int(p0)+40+extra; nl = NL+extra
    p, A, R = mp.mpf(p0), mp.mpf(float(eig_pair(p0, float(R), par)[0])), mp.mpf(R); h = mp.mpf(10)**-35
    for it in range(9):
        a0, b0 = fractions(p, A, R, par, K, nl)
        a1, b1 = fractions(p+h, A, R, par, K, nl); a2, b2 = fractions(p, A+h, R, par, K, nl)
        j11, j21, j12, j22 = (a1-a0)/h, (b1-b0)/h, (a2-a0)/h, (b2-b0)/h
        det = j11*j22-j12*j21; dp = (a0*j22-b0*j12)/det
        p -= dp; A -= (b0*j11-a0*j21)/det
        if abs(dp) < 1e-50: break
    assert abs(dp) < 1e-50 and abs(p-p0) < 1e-8
    return -2*p*p/R**2 + 1/R + mp.mpf(1)/2
Rs = list(range(40, 120, 5)); Wg = [W_exact(R, 0) for R in Rs]; Wu = [W_exact(R, 1) for R in Rs]
assert abs(W_exact(115, 1, 15) - Wu[-1]) < 1e-70
series = lambda R, n: sum(mp.mpf(c[k].numerator)/c[k].denominator/mp.mpf(R)**k for k in range(n+1))
assert abs(Wg[-1]-series(115, N)) < 1e-39 and abs(Wu[-1]-series(115, N)) < 1e-39
def fit(y, k0):
    M = mp.matrix([[(mp.mpf(70)/R)**(k0+k) for k in range(len(Rs))] for R in Rs])
    s = mp.lu_solve(M, mp.matrix(y)); return {k0+k: s[k]*mp.mpf(70)**(k0+k) for k in range(len(Rs))}
cf = fit([(a+b)/2 for a, b in zip(Wg, Wu)], 1)
# tolerances: truncation of the divergent series in a 16-point fit
for k, val, tol in ((1, 0, 1e-9), (2, 0, 1e-9), (3, 0, 1e-9), (4, -2.25, 1e-7), (5, 0, 1e-6), (6, -7.5, 1e-4), (7, -53.25, 5e-3)):
    assert abs(cf[k]-val) < tol
df = fit([(b-a)/(R*mp.exp(-R)) for a, b, R in zip(Wg, Wu, Rs)], 0)
assert abs(df[0]-4/mp.e) < 1e-10 and abs(df[1]/df[0]-0.5) < 1e-8
ex = {Ra: (float(W_exact(Ra/A0, 0)), float(W_exact(Ra/A0, 1))) for Ra in (4, 6, 8, 10)}
# Gaussian-basis cross-check at 4 angstrom
mol = gto.M(atom=[('H', (0, 0, 0)), ('H', (0, 0, 4/A0))], unit='Bohr', charge=1, spin=1, verbose=0,
            basis={'H': gto.etbs([(0, 16, 0.02, 2.2), (1, 8, 0.03, 2.2), (2, 5, 0.05, 2.2), (3, 3, 0.1, 2.2)])})
sv, U = np.linalg.eigh(mol.intor('int1e_ovlp')); U = U[:, sv > 1e-9]/np.sqrt(sv[sv > 1e-9])
eg = np.linalg.eigvalsh(U.T@(mol.intor('int1e_kin')+mol.intor('int1e_nuc'))@U) + A0/4 + 0.5
assert -1e-8 < eg[0]-ex[4][0] < 5e-5 and -1e-8 < eg[1]-ex[4][1] < 5e-5 and eg[2]-eg[1] > 0.25
assert abs((eg[1]-eg[0])/(ex[4][1]-ex[4][0]) - 1) < 5e-3

# exact wave functions: surface identity and chi at the midpoint (proton a at eta = -1)
def surface(R):
    gx, gw = LG.leggauss(120); T = 80/R; tt, tw = T*(gx+1)/2, T*gw/2; et, ew = (gx+1)/2, gw/2
    wgt = 2*pi*(R/2)**3*np.outer(tw, ew)*((1+tt[:, None])**2 - et[None, :]**2)
    right = val = der = mid = 0
    for par in (0, 1):
        p = p_double(R, par); _, _, ve, vx = eig_pair(p, R, par)
        cl = np.zeros(2*len(ve)+1); cl[par:par+2*len(ve):2] = ve
        X = LA.lagval(2*p*tt, vx)*np.exp(-p*tt); full = np.outer(X, LG.legval(et, cl))
        k = np.sign(vx.sum()*LG.legval(-1, cl))/sqrt(2*(wgt*full**2).sum())/sqrt(2)
        right = right + k*full; val = val + k*X*LG.legval(0, cl)
        der = der + k*X*LG.legval(0, LG.legder(cl)); mid += k*vx.sum()*LG.legval(0, cl)
    return -2*pi*R*(tw*val*der).sum(), (wgt*right**2).sum(), mid*sqrt(pi)*exp(R/2)
R6 = 6/A0; num, leak, chi6 = surface(R6); wg, wu = ex[6]; dE = wu-wg
assert abs(num/(1-2*leak)/dE - 1) < 1e-7 and leak < R6*exp(-R6)
Rc = np.array([20., 25., 30.])
a_half = np.polyfit(1/Rc, [R*(surface(R)[2]*sqrt(e)/2 - 1) for R in Rc], 2)[-1]
assert abs(a_half-0.75) < 0.02
bare = quad(lambda y: 4*y*(R6/2)/np.hypot(y, R6/2)*exp(-2*np.hypot(y, R6/2)), 0, 40, epsabs=1e-16, epsrel=1e-12)[0]
assert abs(bare/(R6*exp(-R6)) - 1) < 1e-9
nopt = min(range(8, N+1), key=lambda n: abs(float(c[n]))/R6**n); sopt = float(series(R6, nopt))
assert abs(sopt-(wg+wu)/2) < 1e-3*dE and abs(nopt-2*R6) < 4
three = lambda R: -al1/2/R**4 - al2/2/R**6 + (tA+tB)/R**7
lead = lambda R: 4/e*R*exp(-R)
opt = dict(bounds=(10, 16), method='bounded', options={'xatol': 1e-5})
m1 = minimize_scalar(lambda R: three(R)+lead(R)*(1+0.5/R)/2, **opt)
m2 = minimize_scalar(lambda R: -2*p_double(R, 1)**2/R**2+1/R+0.5, **opt)
assert abs(m1.x/m2.x-1) < 0.02 and abs(m1.fun/m2.fun-1) < 0.05

print(f"hartree = {EH:.6f} eV, bohr = {A0:.6f} angstrom")
print(f"alpha1 = {al1:.6f} a.u. = {al1*A0**3:.5f} angstrom^3")
print(f"alpha2 = {al2:.6f} a.u. = {al2*A0**5:.5f} angstrom^5")
print(f"third order R^-7: <f1 V2 f1> = {tA:.6f}, 2<f1 V1 f2> = {tB:.6f} a.u.")
for k in (4, 6, 7): print(f"c{k} = {c[k]} a.u. = {float(c[k])*EH*A0**k:.5f} eV angstrom^{k}")
print("c8, c9, c10 (a.u.) =", c[8], c[9], c[10])
print("c(n+1)/c(n) (bohr): " + ", ".join(f"n={n}: {v:.3f}" for n, v in ratio.items()))
print(f"fit to exact mean, R = {Rs[0]}..{Rs[-1]} bohr, {len(Rs)} points (a.u.):")
print("  max|c1,c2,c3,c5| = %.0e, c4 = %.7f, c6 = %.4f, c7 = %.2f" % (max(abs(cf[k]) for k in (1, 2, 3, 5)), cf[4], cf[6], cf[7]))
print("fit dE/(R e^-R): limit %.10f, 4/e = %.10f" % (df[0], 4/e))
print("  relative 1/R coefficient %.8f, 1/R^2 coefficient %.5f (a.u.)" % (df[1]/df[0], df[2]/df[0]))
print(f"dE leading = {4/e*EH/A0:.4f} eV/angstrom * R * exp(-R/{A0:.6f} angstrom)")
print(f"chi0(1/2) = {exp(S(0, 0.5)):.6f}; a(1/2) extrapolated from exact states = {a_half:.3f}")
print(f"Gaussian basis, 4 angstrom: W_g = {eg[0]*EH:.5f}, W_u = {eg[1]*EH:.5f}, next level {eg[2]*EH:.2f} eV")
print(f"example R = 6 angstrom = {R6:.5f} bohr, exp(-R) = {exp(-R6):.5e}")
for k in (4, 6, 7, 8): print(f"  c{k}/R^{k} = {float(c[k])/R6**k*EH:.5e} eV")
print(f"  three-term sum = {three(R6)*EH:.5e} eV")
print(f"  smallest term n = {nopt}, size {abs(float(c[nopt]))/R6**nopt*EH:.2e} eV, sum to it {sopt*EH:.5e} eV")
print(f"  exact W_g = {wg*EH:.5e} eV, W_u = {wu*EH:.5e} eV, mean = {(wg+wu)/2*EH:.5e} eV")
print(f"  first-order penetration = {pen(R6)*EH:.3e} eV")
print(f"  surface integral with bare 1s = {bare*EH:.5e} eV")
print(f"  dE leading = {lead(R6)*EH:.5e} eV, with 1/(2R) = {lead(R6)*(1+0.5/R6)*EH:.5e} eV")
print(f"  dE exact = {dE*EH:.6e} eV, exact/leading = {dE/lead(R6):.5f}")
print(f"  surface numerator = {num*EH:.6e} eV, weight on b side = {leak:.4e}")
print(f"  numerator/(1 - 2 weight) = {num/(1-2*leak)*EH:.6e} eV")
print(f"  chi midpoint exact = {chi6:.5f}, chi0(1+3/(4R)) = {2/sqrt(e)*(1+0.75/R6):.5f}")
print("R(angstrom)  three-term  exact mean  dE leading  dE exact (eV)")
for Ra, (a, b) in ex.items():
    R = Ra/A0
    print(f"  {Ra:2d}  {three(R)*EH:.4e}  {(a+b)/2*EH:.4e}  {lead(R)*EH:.4e}  {(b-a)*EH:.4e}")
print(f"u well, asymptotic formulas: R = {m1.x*A0:.3f} angstrom, W = {m1.fun*EH:.4e} eV")
print(f"u well, exact: R = {m2.x*A0:.3f} angstrom, W = {m2.fun*EH:.4e} eV")
print("all assertions hold")
```

Printed output:

```
hartree = 27.211386 eV, bohr = 0.529177 angstrom
alpha1 = 4.500000 a.u. = 0.66683 angstrom^3
alpha2 = 15.000000 a.u. = 0.62244 angstrom^5
third order R^-7: <f1 V2 f1> = -24.000000, 2<f1 V1 f2> = -29.250000 a.u.
c4 = -9/4 a.u. = -4.80107 eV angstrom^4
c6 = -15/2 a.u. = -4.48145 eV angstrom^6
c7 = -213/4 a.u. = -16.83752 eV angstrom^7
c8, c9, c10 (a.u.) = -7755/64 -1773/2 -84759/16
c(n+1)/c(n) (bohr): n=15: 8.546, n=23: 12.502, n=31: 16.491
fit to exact mean, R = 40..115 bohr, 16 points (a.u.):
  max|c1,c2,c3,c5| = 7e-09, c4 = -2.2500000, c6 = -7.5000, c7 = -53.25
fit dE/(R e^-R): limit 1.4715177647, 4/e = 1.4715177647
  relative 1/R coefficient 0.50000000, 1/R^2 coefficient -3.12500 (a.u.)
dE leading = 75.6685 eV/angstrom * R * exp(-R/0.529177 angstrom)
chi0(1/2) = 1.213061; a(1/2) extrapolated from exact states = 0.752
Gaussian basis, 4 angstrom: W_g = -0.09856, W_u = 0.05918, next level 8.95 eV
example R = 6 angstrom = 11.33836 bohr, exp(-R) = 1.19073e-05
  c4/R^4 = -3.70453e-03 eV
  c6/R^6 = -9.60531e-05 eV
  c7/R^7 = -6.01478e-05 eV
  c8/R^8 = -1.20712e-05 eV
  three-term sum = -3.86073e-03 eV
  smallest term n = 21, size 1.47e-07 eV, sum to it -3.89070e-03 eV
  exact W_g = -6.63528e-03 eV, W_u = -1.13741e-03 eV, mean = -3.88634e-03 eV
  first-order penetration = 4.198e-09 eV
  surface integral with bare 1s = 3.67380e-03 eV
  dE leading = 5.40606e-03 eV, with 1/(2R) = 5.64445e-03 eV
  dE exact = 5.497873e-03 eV, exact/leading = 1.01698
  surface numerator = 5.497030e-03 eV, weight on b side = 7.6660e-05
  numerator/(1 - 2 weight) = 5.497873e-03 eV
  chi midpoint exact = 1.30452, chi0(1+3/(4R)) = 1.29330
R(angstrom)  three-term  exact mean  dE leading  dE exact (eV)
   4  -2.0876e-02  -1.9705e-02  1.5783e-01  1.5776e-01
   6  -3.8607e-03  -3.8863e-03  5.4061e-03  5.4979e-03
   8  -1.1973e-03  -1.1994e-03  1.6460e-04  1.6762e-04
  10  -4.8627e-04  -4.8659e-04  4.6983e-06  4.7791e-06
u well, asymptotic formulas: R = 6.675 angstrom, W = -1.6245e-03 eV
u well, exact: R = 6.639 angstrom, W = -1.6542e-03 eV
all assertions hold
```
